# Mean Breakdown Lifetime from a Test with Surviving Devices: a numerical check

```python
"""
Result under test: for independent exponential breakdown times with mean theta,
watched until failure or a preset end time, the likelihood is greatest at
    theta_hat = W / r,
W = total device time on test (failed and surviving devices), r = failures >= 1.
With r = 0 no finite maximum exists.
Symbols: n devices, c common end time, p = probability of failure before c.
Times are in seconds. Failure times are illustrative, not measured; the MgO
barrier parameters are rough values for magnetic tunnel junctions.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as gamma_function, xlogy
from scipy.stats import binom, chi2, norm

rng = np.random.default_rng(12345)


def log_likelihood(theta, failures, survivor_ends):
    """Density for each failure, integrated density tail for each survivor."""
    total = sum(np.log(np.exp(-t / theta) / theta) for t in failures)
    for end in survivor_ends:
        tail = quad(lambda u: np.exp(-u), end / theta, np.inf,
                    epsabs=1e-13, epsrel=1e-11)[0]
        total += np.log(tail)
    return total


def numerical_maximum(failures, survivor_ends):
    found = minimize_scalar(
        lambda x: -log_likelihood(np.exp(x), failures, survivor_ends),
        bounds=(np.log(100.0), np.log(20000.0)), method="bounded",
        options={"xatol": 1e-8})
    return np.exp(found.x)


# ---------- Example data and estimate ----------
failures = np.array([60.0, 150.0, 270.0, 420.0, 610.0, 890.0])
n, c = 10, 1000.0
r = len(failures)
survivor_ends = np.full(n - r, c)
failed_time = failures.sum()
survivor_time = survivor_ends.sum()
W = failed_time + survivor_time
theta_hat = W / r
theta_search = numerical_maximum(failures, survivor_ends)
assert abs(theta_search / theta_hat - 1) < 1e-4

# Unequal preset end times
other_failures, other_ends = [100.0, 300.0, 500.0], [200.0, 700.0, 900.0]
other_hat = (sum(other_failures) + sum(other_ends)) / len(other_failures)
assert abs(numerical_maximum(other_failures, other_ends) / other_hat - 1) < 1e-4

# No failures: the likelihood keeps rising towards one
no_failure = [log_likelihood(th, [], np.full(n, c))
              for th in (1e3, 1e4, 1e5, 1e6, 1e7)]
assert np.all(np.diff(no_failure) > 0) and abs(no_failure[-1]) < 0.01

# ---------- Shape of the likelihood, standard error, interval ----------
peak = log_likelihood(theta_hat, failures, survivor_ends)


def likelihood_drop(theta):
    return r * (np.log(theta / theta_hat) + theta_hat / theta - 1)


for ratio in (0.4, 0.8, 1.5, 4.0):
    direct = peak - log_likelihood(ratio * theta_hat, failures, survivor_ends)
    assert direct > 0
    assert abs(direct - likelihood_drop(ratio * theta_hat)) < 1e-7

step = 0.01 * theta_hat
curvature = (log_likelihood(theta_hat + step, failures, survivor_ends)
             - 2 * peak
             + log_likelihood(theta_hat - step, failures, survivor_ends)) / step**2
assert abs(curvature / (-r / theta_hat**2) - 1) < 1e-3
standard_error = theta_hat / np.sqrt(r)

threshold = chi2.ppf(0.95, 1)
lower = brentq(lambda th: 2 * likelihood_drop(th) - threshold,
               0.05 * theta_hat, theta_hat)
upper = brentq(lambda th: 2 * likelihood_drop(th) - threshold,
               theta_hat, 50 * theta_hat)
for edge in (lower, upper):
    direct = 2 * (peak - log_likelihood(edge, failures, survivor_ends))
    assert abs(direct - threshold) < 1e-6

# ---------- Repeated tests with a known mean lifetime ----------
theta_true = 1000.0
p = 1 - np.exp(-c / theta_true)
mean_watched = (quad(lambda t: t * np.exp(-t / theta_true) / theta_true, 0, c)[0]
                + c * np.exp(-c / theta_true))
assert abs(mean_watched / (theta_true * p) - 1) < 1e-9

repeats = 100000
times = rng.exponential(theta_true, (repeats, n))
counts = (times <= c).sum(axis=1)
totals = np.minimum(times, c).sum(axis=1)
usable = counts > 0
estimates = totals[usable] / counts[usable]
simulated_mean = estimates.mean()
simulation_error = estimates.std() / np.sqrt(len(estimates))

failures_only_limit = theta_true - c * (1 - p) / p
all_failed_limit = theta_true * p
assert abs(times[times <= c].mean() / failures_only_limit - 1) < 0.01
assert abs(np.minimum(times, c).mean() / all_failed_limit - 1) < 0.01

k_values = np.arange(1, n + 1)
mean_inverse = np.sum(binom.pmf(k_values, n, p) / k_values) / (1 - (1 - p)**n)
expected_estimate = failures_only_limit + c * (n * mean_inverse - 1)
assert abs(simulated_mean - expected_estimate) < 5 * simulation_error

# Coverage, including tests without failures
statistic = 2 * (xlogy(counts, theta_true * counts / totals)
                 + totals / theta_true - counts)
coverage = np.mean(statistic <= threshold)
assert abs(coverage - 0.95) < 0.02  # approximate interval, few failures

# Large-sample standard error
n_large = 400
large = rng.exponential(theta_true, (10000, n_large))
large_estimates = np.minimum(large, c).sum(axis=1) / (large <= c).sum(axis=1)
spread_large = large_estimates.std()
spread_formula = theta_true / np.sqrt(n_large * p)
assert abs(spread_large / spread_formula - 1) < 0.05  # finite n and sampling

# ---------- Neglected effect: wear-out (Weibull law, same mean) ----------
shape = 1.5
scale = theta_hat / gamma_function(1 + 1 / shape)
weibull_watched = quad(lambda t: np.exp(-(t / scale)**shape), 0, c)[0]
weibull_limit = weibull_watched / (1 - np.exp(-(c / scale)**shape))
sample = scale * rng.weibull(shape, 400000)
assert abs(np.minimum(sample, c).sum() / (sample <= c).sum()
           / weibull_limit - 1) < 0.015

all_times = np.concatenate([failures, survivor_ends])


def weibull_profile(k):
    """Weibull log-likelihood at shape k, maximised over its scale."""
    scale_power = np.sum(all_times**k) / r
    return (r * np.log(k) - r * np.log(scale_power)
            + (k - 1) * np.log(failures).sum() - r)


assert abs(weibull_profile(1.0) - peak) < 1e-7
best_shape = minimize_scalar(lambda k: -weibull_profile(k),
                             bounds=(0.2, 5.0), method="bounded").x
shape_statistic = 2 * (weibull_profile(best_shape) - weibull_profile(shape))
assert shape_statistic < threshold  # the data cannot exclude this shape, with the scale refitted

# ---------- Neglected effect: thickness spread between devices ----------
thickness_nm, voltage = 1.5, 1.5
field = voltage / thickness_nm * 10  # V/nm to MV/cm
field_coefficient = 4.0              # change of ln(lifetime) per MV/cm
thickness_spread = 0.01
log_spread = field_coefficient * field * thickness_spread


def device_mean(z):
    return theta_hat * np.exp(log_spread * z - log_spread**2 / 2)


def device_failure_probability(z):
    return 1 - np.exp(-c / device_mean(z))


mixed_watched = quad(lambda z: norm.pdf(z) * device_mean(z)
                     * device_failure_probability(z), -8, 8)[0]
mixed_failed = quad(lambda z: norm.pdf(z)
                    * device_failure_probability(z), -8, 8)[0]
mixed_limit = mixed_watched / mixed_failed
sample = rng.exponential(device_mean(rng.standard_normal(400000)))
assert abs(np.minimum(sample, c).sum() / (sample <= c).sum()
           / mixed_limit - 1) < 0.015

# ---------- Common shifts of the stress, readout, conditions of use ----------
boltzmann_eV = constants.k / constants.e
resistance_area, area = 1000.0, 0.01   # ohm um^2, um^2
thermal_resistance = 1e5               # K/W
lead_resistance = 100.0                # ohm
activation_eV, room_K, use_K = 0.5, 300.0, 358.0
use_voltage = 1.0
junction_resistance = resistance_area / area
power = voltage**2 / junction_resistance
heating = power * thermal_resistance


def thermal_factor(temperature):
    """Lifetime at the given temperature relative to room temperature."""
    return np.exp(activation_eV / boltzmann_eV * (1 / temperature - 1 / room_K))


heating_factor = thermal_factor(room_K + heating)
lead_fraction = lead_resistance / (lead_resistance + junction_resistance)
lead_factor = np.exp(field_coefficient * field * lead_fraction)
readout_step = 1.0
readout_shift = r * readout_step / 2 / W
use_field = use_voltage / thickness_nm * 10
voltage_factor = np.exp(field_coefficient * (field - use_field))
coefficient_factor = np.exp(0.1 * field_coefficient * (field - use_field))
use_thermal_factor = thermal_factor(use_K)
use_life_years = (theta_hat * voltage_factor * use_thermal_factor
                  / constants.year)

# ---------- Output ----------
print("EXAMPLE")
print("failure times (s):", *[f"{t:.0f}" for t in failures])
print(f"devices n, failures r, survivors: {n}, {r}, {n - r}")
print(f"test end c: {c:.0f} s")
print(f"time of failed devices: {failed_time:.0f} s")
print(f"time of survivors: {survivor_time:.0f} s")
print(f"total device time W: {W:.0f} s")
print(f"theta_hat = W/r: {theta_hat:.1f} s = {theta_hat / 60:.2f} min")
print(f"maximum found by numerical search: {theta_search:.1f} s")
print(f"mean of failures only: {failures.mean():.1f} s")
print(f"survivors counted as failures: {W / n:.1f} s")
print(f"large-sample formula for the standard error (too small for this ten-device test): {standard_error:.1f} s")
print(f"95% likelihood threshold: {threshold:.3f}")
print(f"approximate 95% interval: {lower:.0f} to {upper:.0f} s")
print("REPEATED TESTS, KNOWN MEAN")
print(f"true mean: {theta_true:.0f} s; failure probability p: {p:.4f}")
print(f"large-sample limit, failures only: {failures_only_limit:.1f} s")
print(f"large-sample limit, all counted failed: {all_failed_limit:.1f} s")
print(f"expected theta_hat, n=10, r>=1, formula: {expected_estimate:.1f} s")
print(f"same, simulated: {simulated_mean:.1f} +/- {simulation_error:.1f} s")
print(f"probability of no failures: {(1 - p)**n:.2e}")
print(f"simulated interval coverage: {100 * coverage:.1f} %")
print(f"spread for n={n_large}, formula: {spread_formula:.1f} s")
print(f"spread for n={n_large}, simulated: {spread_large:.1f} s")
print("NEGLECTED EFFECTS (rough MgO barrier values)")
print(f"thickness: {thickness_nm} nm; voltage: {voltage} V")
print(f"field: {field:.1f} MV/cm")
print(f"Weibull shape tried: {shape}; best fit: {best_shape:.2f}")
print(f"likelihood statistic against shape {shape}: {shape_statistic:.2f}")
print(f"large-sample wear-out error of W/r if the true mean equals theta_hat: {100 * (weibull_limit / theta_hat - 1):+.1f} %")
print(f"field coefficient: {field_coefficient:.1f} per MV/cm")
print(f"thickness spread: {100 * thickness_spread:.1f} %")
print(f"resulting spread of ln(lifetime): {log_spread:.2f}")
print(f"mixing error of W/r: {100 * (mixed_limit / theta_hat - 1):+.1f} %")
print(f"resistance-area product at the test voltage: {resistance_area:.0f} ohm um^2")
print(f"junction area: {area} um^2; power: {power * 1e6:.1f} uW")
print(f"thermal resistance: {thermal_resistance:.0e} K/W")
print(f"self-heating: {heating:.2f} K; activation: {activation_eV} eV")
print(f"lifetime change by heating: {100 * (heating_factor - 1):+.1f} %")
print(f"lead resistance: {lead_resistance:.0f} ohm")
print(f"lifetime change by lead drop: {100 * (lead_factor - 1):+.1f} %")
print(f"readout step: {readout_step:.0f} s")
print(f"readout error of W/r: {100 * readout_shift:+.3f} %")
print(f"use: {use_voltage} V, {use_field:.2f} MV/cm, {use_K:.0f} K")
print(f"test temperature: {room_K:.0f} K")
print(f"lifetime factor from lower voltage: {voltage_factor:.1e}")
print(f"lifetime factor from use temperature: {use_thermal_factor:.3f}")
print(f"extrapolated use lifetime (assuming ln(lifetime) linear in field, no self-heating): {use_life_years:.1f} years")
print(f"factor if field coefficient is 10% larger: {coefficient_factor:.1f}")
print("all assertions hold")
```

Printed output:

```
EXAMPLE
failure times (s): 60 150 270 420 610 890
devices n, failures r, survivors: 10, 6, 4
test end c: 1000 s
time of failed devices: 2400 s
time of survivors: 4000 s
total device time W: 6400 s
theta_hat = W/r: 1066.7 s = 17.78 min
maximum found by numerical search: 1066.7 s
mean of failures only: 400.0 s
survivors counted as failures: 640.0 s
large-sample formula for the standard error (too small for this ten-device test): 435.5 s
95% likelihood threshold: 3.841
approximate 95% interval: 526 to 2684 s
REPEATED TESTS, KNOWN MEAN
true mean: 1000 s; failure probability p: 0.6321
large-sample limit, failures only: 418.0 s
large-sample limit, all counted failed: 632.1 s
expected theta_hat, n=10, r>=1, formula: 1122.0 s
same, simulated: 1122.7 +/- 1.9 s
probability of no failures: 4.54e-05
simulated interval coverage: 94.2 %
spread for n=400, formula: 62.9 s
spread for n=400, simulated: 63.2 s
NEGLECTED EFFECTS (rough MgO barrier values)
thickness: 1.5 nm; voltage: 1.5 V
field: 10.0 MV/cm
Weibull shape tried: 1.5; best fit: 1.00
likelihood statistic against shape 1.5: 1.45
large-sample wear-out error of W/r if the true mean equals theta_hat: +30.3 %
field coefficient: 4.0 per MV/cm
thickness spread: 1.0 %
resulting spread of ln(lifetime): 0.40
mixing error of W/r: -8.6 %
resistance-area product at the test voltage: 1000 ohm um^2
junction area: 0.01 um^2; power: 22.5 uW
thermal resistance: 1e+05 K/W
self-heating: 2.25 K; activation: 0.5 eV
lifetime change by heating: -13.4 %
lead resistance: 100 ohm
lifetime change by lead drop: +4.1 %
readout step: 1 s
readout error of W/r: +0.047 %
use: 1.0 V, 6.67 MV/cm, 358 K
test temperature: 300 K
lifetime factor from lower voltage: 6.2e+05
lifetime factor from use temperature: 0.044
extrapolated use lifetime (assuming ln(lifetime) linear in field, no self-heating): 0.9 years
factor if field coefficient is 10% larger: 3.8
all assertions hold
```
